# The least conductive AlGaAs alloy: why interpolating the end members fails

**Problem.** Near room temperature the thermal resistivity of the bulk random alloy Al$_x$Ga$_{1-x}$As is described by the fit

$$W(x)=2.27+28.83\,x-30\,x^2\quad\text{K cm/W},\qquad 0\le x\le 1,$$

where $x$ is the fraction of cation sites occupied by Al. The thermal conductivity is $\kappa=1/W$. A cladding layer of a laser diode is $d=1.5$ µm thick and carries a heat flux $q=1$ kW/cm² straight through it. Which composition conducts heat worst, what is its conductivity in W/(m K), and what temperature drop does the layer then have?

## A tempting solution

An alloy is a mixture, so its properties should lie between those of its constituents. The fit gives the two constituents directly:

$$W(0)=2.27,\qquad W(1)=2.27+28.83-30=1.10\quad\text{K cm/W}.$$

Since 1 W/(cm K) = 100 W/(m K), the conductivities are $100/2.27=44.1$ W/(m K) for GaAs and 90.9 W/(m K) for AlAs. A straight line between them is

$$\kappa(x)\approx 44.1+46.8\,x\quad\text{W/(m K)}.$$

It rises with $x$, so the worst conductor would be pure GaAs. For steady one-dimensional flow, Fourier's law $q=\kappa\,\Delta T/d$ gives $\Delta T=q\,d\,W$, hence

$$\Delta T=(10^3\ \text{W/cm}^2)(1.5\times10^{-4}\ \text{cm})(2.27\ \text{K cm/W})=0.34\ \text{K}.$$

## Where it fails

The arithmetic is right, but the first sentence is not. The straight line uses the fit at two points only, and a term that vanishes at both points is invisible to it. To expose that term, write $-30x^2=30x(1-x)-30x$. Then

$$W=2.27-1.17\,x+30\,x(1-x)=(1-x)\,W_0+x\,W_1+C\,x(1-x),$$

with $W_0=2.27$, $W_1=1.10$ and $C=30$ K cm/W. The first two terms interpolate between the end members. The last is zero in either pure crystal and exceeds the other two together for $x$ between about 0.08 and 0.96. Interpolating resistivities instead of conductivities would not help, because it leaves out exactly this last term.

## The right solution

Because $W>0$ on the whole interval, $\kappa'=-W'/W^2$ has the opposite sign to $W'$. The conductivity is therefore least where the resistivity is greatest. Setting the derivative to zero,

$$W'(x)=28.83-60\,x=0\quad\Rightarrow\quad x^*=\frac{28.83}{60}=0.4805 .$$

As $W''=-60<0$, this is a maximum of $W$. A parabola that opens downwards has no other, so both ends lie lower. For $W=a+bx-cx^2$ with $x^*=b/2c$,

$$W^*=a+\frac{b^2}{2c}-\frac{b^2}{4c}=a+\frac{b^2}{4c}=2.27+\frac{28.83^2}{120}=9.196\ \text{K cm/W}.$$

The conductivity is

$$\kappa_{\min}=\frac{1}{9.196}\ \frac{\text{W}}{\text{cm K}}=0.1087\ \frac{\text{W}}{\text{cm K}}=10.9\ \frac{\text{W}}{\text{m K}},$$

and the layer has

$$\Delta T=(10^3)(1.5\times10^{-4})(9.196)\ \text{K}=1.38\ \text{K}.$$

This is 4.05 times the drop across GaAs of the same thickness at the same flux.

At $x^*$ the interpolated part of $W$ is 1.708 K cm/W and the $x(1-x)$ part is 7.489 K cm/W. Without the second part the conductivity would be 58.6 W/(m K).

**Position of the minimum.** Differentiating the rearranged form gives $W_1-W_0+C(1-2x)=0$, so

$$x^*=\frac12+\frac{W_1-W_0}{2C}.$$

Equal end members would put the minimum at one half. Here the more resistive GaAs pulls it slightly to the Ga side. An interior minimum requires $|W_1-W_0|<C$. If the mixing term were weaker than that, the worst conductor would indeed be an end member, as the tempting solution assumed.

**Flatness.** Completing the square gives $W=W^*-C(x-x^*)^2$. The conductivity is 5% above its minimum when $W=W^*/1.05$, that is, when

$$|x-x^*|=\sqrt{\frac{W^*}{C}\left(1-\frac1{1.05}\right)}=0.121 .$$

Every composition from $x=0.36$ to $0.60$ thus conducts within 5% of the minimum. The four digits of $x^*$ belong to the fit, not to the material.

## Why mixing adds resistance

In these semiconductors heat is carried mainly by lattice waves. A site whose mass differs from the mean by $\delta M$ scatters a wave amplitude proportional to $\delta M$. If sites are occupied independently, the cross terms average to zero and the intensities add, so the scattering is proportional to the variance of the mass. With a mass difference $\Delta M$ between Ga and Al, the deviations from the mean have sizes $x\,\Delta M$ (Ga, probability $1-x$) and $(1-x)\,\Delta M$ (Al, probability $x$):

$$\langle\delta M^2\rangle=(1-x)x^2\Delta M^2+x(1-x)^2\Delta M^2=x(1-x)\,\Delta M^2 .$$

A one-dimensional chain illustrates, for long waves, that the scattering comes from disorder and not from the mere presence of two masses. Let $m_n$ be the mass of unit $n$ in units of a reference mass, and $w$ the frequency in units of $\sqrt{\text{spring constant}/\text{reference mass}}$. The equation of motion is

$$u_{n+1}+u_{n-1}=(2\cos Q-\epsilon_n)\,u_n,\quad 2\cos Q=2-w^2\bar m,\quad \epsilon_n=w^2(m_n-\bar m).$$

Without disorder, $u_n=R\cos\varphi_n$ with $\varphi_{n+1}=\varphi_n+Q$, and the quantity $S=u_n^2+u_{n-1}^2-2\cos Q\,u_nu_{n-1}=R^2\sin^2Q$ is constant. One step with $\epsilon_n$ present changes it by the factor

$$1+\frac{\epsilon_n\sin2\varphi_n}{\sin Q}+\frac{\epsilon_n^2\cos^2\varphi_n}{\sin^2Q}.$$

Take the logarithm to second order and average over uniformly distributed phases, with $\langle\epsilon_n\rangle=0$. The result is $\langle\epsilon^2\rangle(\tfrac12-\tfrac14)/\sin^2Q$. The amplitude goes as $\sqrt S$, so its logarithm grows per unit by

$$\gamma=\frac{w^4\langle\delta m^2\rangle}{8\sin^2Q}.$$

Each step has unit determinant, so a solution growing at this rate is paired with one decaying at the same rate. The decaying one describes a wave sent into the chain.

This was tested on 4000 chains of 3000 units with $w^2=0.3$. Each unit was a rigid Ga–As or Al–As pair (atomic masses 69.72, 26.98 and 74.92), and the reference was the mean pair mass at $x=\tfrac12$. The measured rate divided by the formula was 0.999, 0.992 and 1.014 at $x=0.25$, 0.5 and 0.75, each with a sampling error of about 0.01. At $x=0.5$ the random chain gave a growth of 1.208 per 1000 units. The same masses in strict alternation gave 0.0006, an effect of the finite length: this frequency lies in a pass band of the periodic chain, where the exact rate is zero. An ordered compound of the same composition would not have this source of resistance.

## What the fit leaves out

A Debye estimate, matched to the fit at its minimum, gives rough sizes for some effects that the fit leaves out. Take three branches with one sound speed $v$, cut off at $\omega_D$, and the classical heat capacity $k$ per mode. The mode density is $3\omega^2/(2\pi^2v^3)$, and each mode contributes $\tfrac13kv^2\tau$, so

$$\kappa=\frac{k}{2\pi^2v}\int_0^{\omega_D}\omega^2\tau\,d\omega,\qquad \frac1\tau=B\omega^2+A\omega^4 .$$

The first rate is an assumed form for phonon–phonon scattering, with $B$ proportional to temperature. The second is the rate for scattering by sites much smaller than the wavelength, where the scattered amplitude goes as $\omega^2$. Near the cutoff the wavelength is comparable with the site spacing, so there this form is only an extrapolation. Integration gives

$$\kappa=\kappa_p\,\frac{\arctan u}{u},\qquad \kappa_p=\frac{k\,\omega_D}{2\pi^2vB},\qquad u^2=\frac{A\,\omega_D^2}{B}.$$

For small $u$, $1/\kappa\approx(1+u^2/3)/\kappa_p$. At fixed $v$, $u^2\propto\kappa_p\,x(1-x)$, so this is the interpolated resistivity plus a constant times $x(1-x)$, which is the form of the fit. But matching $\kappa_p=58.6$ and $\kappa=10.87$ W/(m K) at $x^*$ requires $u=7.77$, which is not small. This $u$ is fitted, not predicted, so the match does not show that mass disorder alone accounts for all of the added resistance. In this model the quadratic law is therefore an empirical shape and not a consequence of weak scattering.

**Shape.** If $u^2\propto\kappa_p\,x(1-x)$ is kept at large $u$, the minimum moves to $x=0.41$, with 10.8 W/(m K). A refinement lets the mean mass $M$ vary. Then $A\propto x(1-x)(\Delta M/M)^2/v^3$, while $\omega_D\propto v$ and $1/B\propto\kappa_p$. This gives $u^2\propto x(1-x)\,\kappa_p/(M^2v)$, and with $v\propto M^{-1/2}$ at fixed force constants, $u^2\propto x(1-x)\,\kappa_pM^{-3/2}$. The minimum is then at $x=0.46$, with 10.9 W/(m K). The depth was matched at $x^*$, so only the position and shape carry information. The positions given by the fit and the two estimates differ by up to about 0.075. Away from the minimum the conductivities can differ noticeably: at $x=0.1$ the fit gives 20.6 W/(m K) and the two estimates give 14.9 and 16.1.

**Temperature.** For large $u$, $\kappa\approx\pi\kappa_p/(2u)$. Both $\kappa_p$ and $u^2$ go as $1/T$, so $\kappa\propto T^{-1/2}$. The full expression gives an exponent of 0.55 between 300 and 350 K, and a conductivity of 10.0 W/(m K) at 350 K. These figures assume $B\propto T$. The conductivity of GaAs itself falls somewhat faster than $1/T$ in this range, and $B\propto T^{1.25}$ would give an exponent of 0.68 and 9.8 W/(m K). Using the quantum heat capacity at 300 K, with $A$ and $B$ unchanged, lowers $\kappa$ by about 0.6%.

**Thickness.** The integrand of $\kappa$ is proportional to $1/(1+u^2\omega^2/\omega_D^2)$. Frequencies below $\omega_D/u$ contribute $\arctan 1=\pi/4$ out of a total $\arctan u<\pi/2$, which is more than half. The longest of these waves are scattered little and travel farther than a thin layer is thick, so they notice its faces. Suppose the faces scatter every phonon, and represent this roughly by an added rate $v/d$. For paths much longer than $d$ this rate lets through about a third more heat than fully absorbing faces would, so it gives a size and not a bound. With rough values $v=3500$ m/s and a lattice constant of 0.566 nm (four formula units per cubic cell, which fixes $\omega_D$), the conductivity of the 1.5 µm layer falls to 6.2 W/(m K). This value changes little with $v$ (6.0 to 6.4 for 3000 to 4000 m/s), but it depends strongly on the assumed $\omega^2$ form of the phonon–phonon rate, which sets how much heat the long waves carry. With the same two conductivities matched, a rate going as $\omega^{1.5}$ gives about 9.2 W/(m K) and one going as $\omega$ about 10.3.

## The real layer

The thickness and flux are round values assumed for this example. The bulk, room-temperature answer is a drop of 1.38 K. Running the layer at 350 K raises it to about 1.50 K in the Debye estimate. In the same rough estimate, fully scattering faces at 300 K would raise it to about 2.4 K, some 75% above the bulk value. This is the largest correction within that model but also the least certain: with a phonon–phonon rate going as $\omega^{1.5}$ or $\omega$ instead of $\omega^2$, the rise would be only about 19% or 6%. Real faces may have a smaller effect, because an interface with a similar crystal can pass long waves. Heat that spreads sideways from a narrow stripe would lower the flux and hence the drop; that effect is not estimated here. The numerical output below lists the values used.

## Table of computed values

```
Fit coefficients: 2.27, 28.83, -30.0 K cm/W
Al fraction at minimum conductivity: 0.4805
Maximum resistivity: 9.1964 K cm/W
Minimum conductivity: 0.10874 W/(cm K)
Minimum conductivity: 10.87 W/(m K)
End resistivities GaAs, AlAs: 2.27, 1.10 K cm/W
End conductivities GaAs, AlAs: 44.1, 90.9 W/(m K)
End-member part of W at minimum: 1.708 K cm/W
Disorder part of W at minimum: 7.489 K cm/W
Conductivity without disorder part: 58.6 W/(m K)
Half-width in x for 5 percent rise: 0.121
Range in x within 5 percent: 0.360 to 0.601
Random chain x=0.25: growth 0.846 per 1000 units, ratio to theory 0.999
Random chain x=0.5: growth 1.208 per 1000 units, ratio to theory 0.992
Random chain x=0.75: growth 1.007 per 1000 units, ratio to theory 1.014
Ordered chain x=0.5: growth 0.0006 per 1000 units
Rough sound speed: 3500 m/s
Rough lattice constant: 0.566 nm
Debye disorder strength u at minimum: 7.77
Debye minimum, mass power 0.0: x = 0.406, 10.75 W/(m K)
Debye minimum, mass power 1.5: x = 0.463, 10.87 W/(m K)
Fit at x=0.1: 20.6 W/(m K)
Debye at x=0.1, mass power 0: 14.9 W/(m K)
Debye at x=0.1, mass power 1.5: 16.1 W/(m K)
Conductivity at 350 K: 10.00 W/(m K)
Exponent n in T^(-n), 300 to 350 K: 0.55
Quantum heat-capacity change: -0.56 %
Layer thickness: 1.5 um; heat flux: 1.0 kW/cm^2
Conductivity, fully scattering faces: 6.22 W/(m K)
Drop across alloy layer: 1.379 K
Drop across GaAs layer: 0.341 K
Ratio alloy to GaAs: 4.05
Drop with conductivity at 350 K: 1.501 K
Drop with fully scattering faces: 2.412 K
```
